# Size of the Thermal Nonlocal Transverse Plasma Response in a Parabolic-Valley Model of Silicon: verification in Python

```python
"""Nonlocal correction to the transverse plasma response of thermal electrons.

Result under test: for a transverse wave of wave number q = n*omega/c the
free-carrier susceptibility is -(omega_p/omega)^2 * R, with
    R = 1 + delta,   delta = n^2 k T / (m c^2)   (isotropic mass m),
and for ellipsoidal valleys with inverse-mass tensor W
    delta = (n^2 k T/c^2) sum(Wss*Wpp + 2*Wsp^2) / sum(Wpp),
s = propagation direction, p = polarization direction.
n: refractive index, T: temperature, k: Boltzmann constant, c: light speed.
The electrons are collisionless, parabolic and nondegenerate unless stated.
The valleys are isolated: delta is the thermal term only. Coupling between
bands is left out, and in silicon at 1550 nm it can give a larger q^2 term.
"""
import numpy as np
from math import gamma, pi, sqrt, log
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from numpy.polynomial.hermite_e import hermegauss
from numpy.polynomial.legendre import leggauss


def normal_nodes(count):
    """Nodes and weights for averages over a unit normal distribution."""
    nodes, weights = hermegauss(count)
    return nodes, weights / weights.sum()


# ---------- Lorentz-force trajectories in a weak growing wave ----------
# Scaled units: omega = q = charge = 1.  A_y = a exp(eta t) cos(x - t).
def trajectory_response(temp, mass_x, mass_y, eta, bunching):
    amp, dt, steps = 1e-5, 0.05, 4000
    gx, wx = normal_nodes(10)
    gy, wy = normal_nodes(4)
    starts = 2 * pi * np.arange(8) / 8
    x, vx, vy = [b.ravel() for b in np.meshgrid(
        starts, gx * sqrt(temp / mass_x), gy * sqrt(temp / mass_y),
        indexing="ij")]
    weight = (np.ones(8)[:, None, None] / 8 * wx[None, :, None]
              * wy[None, None, :]).ravel()

    def rate(t, y):
        size = amp * np.exp(eta * t)
        sine, cosine = np.sin(y[0] - t), np.cos(y[0] - t)
        e_y = -size * (eta * cosine + sine)
        b_z = -size * sine
        return np.array([y[1], bunching * y[2] * b_z / mass_x,
                         (e_y - y[1] * b_z) / mass_y])

    y = np.array([x, vx, vy])
    for i in range(steps):
        t = (i - steps) * dt
        k1 = rate(t, y)
        k2 = rate(t + dt / 2, y + dt / 2 * k1)
        k3 = rate(t + dt / 2, y + dt / 2 * k2)
        k4 = rate(t + dt, y + dt * k3)
        y = y + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    current = 2 * np.sum(weight * y[2] * np.exp(-1j * y[0]))
    return -current * mass_y / amp


sim_temp, sim_mx, sim_my, sim_eta = 0.01, 1.0, 2.0, 0.1
freq = 1 + 1j * sim_eta          # growing wave = complex frequency
sim_full = trajectory_response(sim_temp, sim_mx, sim_my, sim_eta, 1.0)
sim_off = trajectory_response(sim_temp, sim_mx, sim_my, sim_eta, 0.0)
g, w = normal_nodes(20)
kinetic = np.sum(w * freq / (freq - sqrt(sim_temp / sim_mx) * g))
sim_lead = sim_temp / (sim_mx * freq**2)
assert abs(sim_full - kinetic) < 1e-5
# the next term of the series is about 3 percent of the leading one
assert abs(sim_full - 1 - sim_lead) < 0.05 * abs(sim_lead)
assert abs(sim_off - 1) < 1e-5   # no bunching force, no correction

# ---------- inputs of the silicon example (rough typical values) ----------
T, wavelength, n = 300.0, 1550e-9, 3.48
mt, ml = 0.19, 0.92              # in electron masses
density, mobility = 1e24, 270e-4  # m^-3, m^2/Vs
alpha, slab = 0.5, 220e-9        # 1/eV, m
kT = sc.k * T
kT_eV = kT / sc.e
omega = 2 * pi * sc.c / wavelength
q = n * omega / sc.c
mc = 3 / (2 / mt + 1 / ml)       # conductivity mass
m = mc * sc.m_e
theta = kT / (sc.m_e * sc.c**2)
delta = n**2 * theta / mc
v_th = sqrt(kT / m)

# ---------- valleys: momentum-space average against moment formula --------
valleys = [np.array([1/ml, 1/mt, 1/mt]), np.array([1/mt, 1/ml, 1/mt]),
           np.array([1/mt, 1/mt, 1/ml])]
g8, w8 = normal_nodes(8)
G = np.array([b.ravel() for b in np.meshgrid(g8, g8, g8, indexing="ij")])
W3 = np.einsum("i,j,k->ijk", w8, w8, w8).ravel()


def current_average(inv_mass, s, p, out):
    """Mean of v_out v_p/(1 - n v_s/c); velocities in units of c."""
    momentum = G * np.sqrt(theta / inv_mass)[:, None]
    v = inv_mass[:, None] * momentum
    return np.sum(W3 * (out @ v) * (p @ v) / (1 - n * (s @ v)))


def delta_average(valley_list, s, p):
    total = sum(current_average(u, s, p, p) for u in valley_list)
    local = theta * sum(p @ (u * p) for u in valley_list)
    return total / local - 1


def delta_formula(s, p):
    top = sum((s @ (u*s)) * (p @ (u*p)) + 2 * (s @ (u*p))**2
              for u in valleys)
    return n**2 * theta * top / sum(p @ (u * p) for u in valleys)


ex, ey, ez = np.eye(3)
d110, d1m10 = (ex + ey) / sqrt(2), (ex - ey) / sqrt(2)
cases = {"[100], pol [010]": (ex, ey), "[110], pol [1-10]": (d110, d1m10),
         "[110], pol [001]": (d110, ez)}
valley_delta = {}
for name, (s, p) in cases.items():
    valley_delta[name] = delta_average(valleys, s, p)
    assert abs(valley_delta[name] / delta_formula(s, p) - 1) < 1e-4
    mixed = [current_average(u, s, p, s) for u in valleys]
    assert abs(sum(mixed)) < 1e-10 * theta
# one valley alone does mix the two directions for in-plane [110] waves
assert abs(current_average(valleys[0], d110, d1m10, d110)) > 0.1 * theta
isotropic = [np.ones(3) / mc]
iso_numeric = delta_average(isotropic, ex, ey)
long_numeric = delta_average(isotropic, ex, ex)
assert abs(iso_numeric / delta - 1) < 1e-4
assert abs(long_numeric / (3 * delta) - 1) < 1e-4
assert all(1e-6 < d < 5e-6 for d in [delta, *valley_delta.values()])


# ---------- degeneracy ----------
def fermi(j, eta):
    def integrand(u):            # energy/kT = u^2
        return 2 * u**(2*j + 1) / (1 + np.exp(u*u - eta))
    return quad(integrand, 0, sqrt(max(eta, 0) + 50))[0] / gamma(j + 1)


m_dos = (mt**2 * ml)**(1/3) * sc.m_e
N_c = 12 * (m_dos * kT / (2 * pi * sc.hbar**2))**1.5


def degeneracy(carriers):
    eta = brentq(lambda z: fermi(0.5, z) - carriers / N_c, -15, 20)
    return eta, fermi(1.5, eta) / fermi(0.5, eta)


eta_18, deg_18 = degeneracy(density)
eta_20, deg_20 = degeneracy(1e26)
small = 1e-5                     # q^2 kT/(m omega^2) for this test
gu, wu = leggauss(200)
u, wu = 3.75 * (gu + 1), 3.75 * wu
mu, wmu = leggauss(20)
for eta, factor in [(eta_18, deg_18), (eta_20, deg_20)]:
    edge = u**4 / np.cosh((u*u - eta) / 2)**2
    speed = u * sqrt(2 * small)
    angle = ((1 - mu**2) * wmu / (1 - speed[:, None] * mu)).sum(axis=1)
    R = np.sum(wu * edge * angle) / np.sum(wu * edge * 4 / 3)
    assert abs((R - 1) / (small * factor) - 1) < 1e-3

# ---------- quantum recoil, scaled units hbar = omega = q = 1 ----------
test_m, test_T = 2.5, 0.001
mom = np.linspace(-1.2, 1.2, 8001)


def maxwell(p):
    return np.exp(-p**2 / (2*test_m*test_T)) / sqrt(2*pi*test_m*test_T)


paramagnetic = test_T / test_m * test_m * np.sum(
    (maxwell(mom - 0.5) - maxwell(mom + 0.5)) / (1 - mom / test_m)
) * (mom[1] - mom[0])
test_r = 1 / (2 * test_m)
recoil_formula = test_T / test_m / (1 - test_r**2)
assert abs(paramagnetic / recoil_formula - 1) < 3e-3
recoil = sc.hbar * q**2 / (2 * m * omega)


# ---------- nonparabolic band: energy*(1 + alpha*energy) = p^2/2m --------
def band_weight(a):
    """Low-frequency local response relative to the parabolic band; a = alpha kT.

    This needs a photon energy well below the separation to other bands.
    Silicon at 1550 nm does not meet that, so even the sign may differ there.
    """
    def state(y):
        return sqrt(y * (1 + a*y)) * (1 + 2*a*y) * np.exp(-y)

    def weighted(y):
        return state(y) * 2 * y * (1 + a*y) / (3 * (1 + 2*a*y)**2)
    return quad(weighted, 0, 60)[0] / quad(state, 0, 60)[0]


assert abs((1 - band_weight(1e-3)) / 5e-3 - 1) < 0.02
band_change = band_weight(alpha * kT_eV) - 1
k_eV = sc.k / sc.e
band_slope = (band_weight(alpha * k_eV * (T + 1))
              - band_weight(alpha * k_eV * (T - 1))) / 2
band_slope /= 1 + band_change

# ---------- collisions, walls, index ----------
tau = mobility * m / sc.e
drude = omega / (omega + 1j / tau)
wall = sqrt(2 / pi) * v_th / (slab * omega)
X = density * sc.e**2 / (sc.epsilon_0 * m * omega**2)
eps_b = n**2
n_local = sqrt(eps_b - X)
n_nonlocal = sqrt((eps_b - X) / (1 + X * theta / mc))
dn_nonlocal = n_nonlocal - n_local
assert abs(dn_nonlocal / (-X * delta / (2 * n)) - 1) < 1e-2
assert min(abs(drude.real - 1), abs(band_change), wall) > 10 * delta

# ---------- printed numbers ----------
print(f"temperature: {T:.0f} K, wavelength: {wavelength*1e9:.0f} nm")
print(f"refractive index: {n:.2f}")
print(f"transverse, longitudinal mass: {mt:.2f}, {ml:.2f} m_e")
print(f"electron density: {density*1e-6:.1e} cm^-3")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"nonparabolicity: {alpha:.2f} /eV, slab: {slab*1e9:.0f} nm")
print(f"conductivity mass: {mc:.4f} m_e")
print(f"thermal energy kT: {kT_eV*1e3:.3f} meV")
print(f"rest-type energy m c^2: {m*sc.c**2/sc.e/1e3:.2f} keV")
print(f"photon energy: {sc.hbar*omega/sc.e:.4f} eV")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"wave number q: {q*1e-9:.5f} nm^-1")
print(f"thermal velocity sqrt(kT/m): {v_th:.4e} m/s")
print(f"phase velocity c/n: {sc.c/n:.4e} m/s")
print(f"velocity ratio: {v_th*n/sc.c:.4e}")
print(f"thermal path v/omega: {v_th/omega*1e9:.4f} nm")
print(f"delta, conductivity mass: {delta*1e6:.3f} ppm")
print(f"same by momentum average: {iso_numeric*1e6:.3f} ppm")
print(f"longitudinal correction, isotropic mass: {long_numeric*1e6:.3f} ppm")
for name, value in valley_delta.items():
    print(f"delta, {name}: {value*1e6:.3f} ppm")
print(f"delta at 350 K, same n and mass: {delta*350/T*1e6:.3f} ppm")
print(f"trajectory test, R-1 with bunching: {sim_full-1:.6f}")
print(f"trajectory test, kinetic R-1: {kinetic-1:.6f}")
print(f"trajectory test, leading term: {sim_lead:.6f}")
print(f"trajectory test, |R-1| no bunching: {abs(sim_off-1):.1e}")
print(f"local susceptibility size: {X:.4e}")
print(f"local index change: {n_local-n:.4e}")
print(f"thermal nonlocal index change: {dn_nonlocal:.3e}")
print(f"band density of states N_c: {N_c*1e-6:.3e} cm^-3")
print(f"degeneracy factor at 1e18 cm^-3: {deg_18:.4f}")
print(f"degeneracy factor at 1e20 cm^-3: {deg_20:.4f}")
print(f"recoil ratio r: {recoil:.3e}, r^2: {recoil**2:.2e}")
print(f"log10 of exp(-1/(2 delta)): {-1/(2*delta)/log(10):.3e}")
print(f"collision time: {tau*1e15:.2f} fs, omega*tau: {omega*tau:.2f}")
print(f"collisions (energy-independent time), in-phase change: {(drude.real-1)*1e6:.1f} ppm")
print(f"collisions (energy-independent time), out-of-phase part: {abs(drude.imag)*1e6:.0f} ppm")
print(f"nonparabolic change, low-frequency limit: {band_change*100:.2f} percent")
print(f"its temperature slope, same limit: {band_slope*1e6:.1f} ppm/K")
print(f"temperature change matching delta, same limit: "
      f"{delta/abs(band_slope)*1e3:.2f} mK")
print(f"diffuse walls, out-of-phase size: {wall*1e6:.0f} ppm")
print("done: every assertion held")
```

Output:

```
temperature: 300 K, wavelength: 1550 nm
refractive index: 3.48
transverse, longitudinal mass: 0.19, 0.92 m_e
electron density: 1.0e+18 cm^-3
mobility: 270 cm2/Vs
nonparabolicity: 0.50 /eV, slab: 220 nm
conductivity mass: 0.2583 m_e
thermal energy kT: 25.852 meV
rest-type energy m c^2: 132.00 keV
photon energy: 0.7999 eV
angular frequency: 1.2153e+15 rad/s
wave number q: 0.01411 nm^-1
thermal velocity sqrt(kT/m): 1.3267e+05 m/s
phase velocity c/n: 8.6147e+07 m/s
velocity ratio: 1.5400e-03
thermal path v/omega: 0.1092 nm
delta, conductivity mass: 2.372 ppm
same by momentum average: 2.372 ppm
longitudinal correction, isotropic mass: 7.115 ppm
delta, [100], pol [010]: 2.065 ppm
delta, [110], pol [1-10]: 3.445 ppm
delta, [110], pol [001]: 2.065 ppm
delta at 350 K, same n and mass: 2.767 ppm
trajectory test, R-1 with bunching: 0.009989-0.002084j
trajectory test, kinetic R-1: 0.009989-0.002084j
trajectory test, leading term: 0.009705-0.001961j
trajectory test, |R-1| no bunching: 3.0e-09
local susceptibility size: 8.3422e-03
local index change: -1.1988e-03
thermal nonlocal index change: -2.842e-09
band density of states N_c: 2.744e+19 cm^-3
degeneracy factor at 1e18 cm^-3: 1.0064
degeneracy factor at 1e20 cm^-3: 1.6052
recoil ratio r: 3.669e-05, r^2: 1.35e-09
log10 of exp(-1/(2 delta)): -9.156e+04
collision time: 39.66 fs, omega*tau: 48.19
collisions (energy-independent time), in-phase change: -430.4 ppm
collisions (energy-independent time), out-of-phase part: 20741 ppm
nonparabolic change, low-frequency limit: -6.04 percent
its temperature slope, same limit: -200.6 ppm/K
temperature change matching delta, same limit: 11.83 mK
diffuse walls, out-of-phase size: 396 ppm
done: every assertion held
```
